# Density profile and dead layer of an electron gas at a wall: test program

```python
"""
Result under test: a zero-temperature 3D electron gas at a hard wall has
    n(z)/n0 = 1 - 3*(sin x - x*cos x)/x**3,   x = 2*kF*z,
and an integrated deficit equal to a dead layer d = 3*pi/(8*kF).
kF: bulk Fermi wavenumber; n0 = kF**3/(3*pi**2): bulk density (two spins);
z: distance from the wall. The chemical potential is fixed by the bulk.
Example units: nm, eV, V; densities inside the program are in nm^-3.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import sici, spherical_jn


def profile(x):
    """Derived density ratio n/n0 at x = 2*kF*z > 0."""
    return 1 - 3 * (np.sin(x) - x * np.cos(x)) / x**3


def dead_layer(k_fermi):
    return 3 * np.pi / (8 * k_fermi)


def bulk_density(k_fermi):
    return k_fermi**3 / (3 * np.pi**2)


# ---- In-plane counting: explicit lattice points, kF = 1, kz = 0.5 ----
side = 2000.0
integers = np.arange(-330, 331)
q = 2 * np.pi * integers / side
occupied = (q[:, None]**2 + q[None, :]**2 + 0.5**2) < 1
counted = 2 * occupied.sum() / side**2
assert abs(counted / ((1 - 0.5**2) / (2 * np.pi)) - 1) < 2e-3

# ---- Density: explicit sum over standing waves of a wide slab, kF = 1 ----
width = 5000.0
modes = np.arange(1, int(width / np.pi) + 1) * np.pi / width
areal = (1 - modes**2) / (2 * np.pi)


def slab_ratio(z):
    return (2 / width) * np.sum(areal * np.sin(modes * z)**2) / bulk_density(1)


x_test = np.array([0.1, 0.7, 2.0, 4.5, 5.8, 9.0, 20.0, 12 * np.pi])
slab_values = np.array([slab_ratio(x / 2) for x in x_test])
profile_error = np.max(np.abs(slab_values - profile(x_test)))
assert profile_error < 1e-5
assert abs(slab_values[0] / (x_test[0]**2 / 10) - 1) < 2e-3
x_far = x_test[-1]
assert abs((slab_values[-1] - 1) * x_far**2 / 3 - np.cos(x_far)) < 0.02

# ---- Dead layer: electron count in a slab, averaged over one level spacing ----
width = 500.0
slab_deficits = []
for offset in (np.arange(16) + 0.5) / 16:
    kf = 1 + offset * np.pi / width
    modes = np.arange(1, int(kf * width / np.pi) + 1) * np.pi / width
    electrons = np.sum(kf**2 - modes**2) / (2 * np.pi)
    slab_deficits.append(kf * (width - electrons / bulk_density(kf)) / 2)
slab_dead = np.mean(slab_deficits)
assert abs(slab_dead - dead_layer(1)) < 1e-3

# ---- Running deficit, its approach to the limit, and the first moment ----
for upper in (1.0, 5.0, 17.0, 40.0):
    numeric = quad(lambda x: 1 - profile(x), 1e-3, upper, limit=200)[0] + 1e-3
    closed = 1.5 * (sici(upper)[0] - spherical_jn(1, upper))
    assert abs(numeric - closed) < 1e-7
upper = 12.5 * np.pi
numeric = quad(lambda x: 1 - profile(x), 1e-3, upper, limit=200)[0] + 1e-3
remainder = 3 * np.pi / 4 - numeric
assert abs(remainder * upper**2 / (3 * np.sin(upper)) - 1) < 0.05
moment = mp.quadosc(lambda x: (mp.sin(x) - x * mp.cos(x)) / x**2
                    if x > 1e-4 else x / 3, [0, mp.inf], omega=1)
assert abs(float(moment) - 1) < 1e-6

# ---- Example: n-type GaAs gate on AlAs; all material inputs are rough ----
density_cm3 = 1e18
mass = 0.067
permittivity = 12.9
barrier = 1.0
barrier_mass = 0.15
x_barrier = 0.2
x_mass = 0.2
barrier_width = 10.0
mobility = 3000.0
nonparabolicity = 0.6
breakdown = 0.5
temp_use = 4.2
temp_room = 300.0

n0 = density_cm3 * 1e-21
hbar2_me = const.hbar**2 / (const.m_e * const.e) * 1e18
hbar2_m = hbar2_me / mass
e_over_eps = const.e / (const.epsilon_0 * permittivity) * 1e9
kF = (3 * np.pi**2 * n0)**(1 / 3)
EF = hbar2_m * kF**2 / 2
d = dead_layer(kF)
x_peak = brentq(lambda x: spherical_jn(2, x), 5, 6.5)
z_peak = x_peak / (2 * kF)
x_scan = np.linspace(0.05, 60, 60000)
assert abs(x_scan[np.argmax(profile(x_scan))] - x_peak) < 2e-3

# ---- Temperature: fixed bulk density, thermal occupation of each mode ----
k_grid = np.linspace(0, 1.6, 20001)
kB = const.k / const.e


def thermal_areal(k, mu, temperature):
    kt = kB * temperature
    return kt / (np.pi * hbar2_m) * np.logaddexp(
        0, (mu - hbar2_m * k**2 / 2) / kt)


def thermal_state(temperature):
    def excess(mu):
        f = thermal_areal(k_grid, mu, temperature)
        return trapezoid(f, k_grid) / np.pi / n0 - 1
    mu = brentq(excess, -0.3, 0.3)
    return mu, thermal_areal(0.0, mu, temperature) / (4 * n0)


mu_use, d_use = thermal_state(temp_use)
mu_room, d_room = thermal_state(temp_room)
k_coarse = k_grid[::5]
f_room = thermal_areal(k_coarse, mu_room, temp_room)
z_grid = np.linspace(0, 40, 801)
missing = np.array([trapezoid(f_room * np.cos(2 * k_coarse * z), k_coarse)
                    for z in z_grid]) / (np.pi * n0)
assert abs(trapezoid(missing, z_grid) / d_room - 1) < 1e-3
far = z_grid > 30
envelope = 3 / (2 * kF * z_grid[far])**2
assert np.max(np.abs(missing[far]) / envelope) < 1e-2
damping_use = hbar2_m * kF / (2 * np.pi * kB * temp_use)

# ---- Finite barrier: phase-shift formula against diagonalization ----


def phase_shift(k):
    energy = hbar2_m * k**2 / 2
    kappa = np.sqrt(2 * barrier_mass * (barrier - energy) / hbar2_me)
    return np.arctan(k * barrier_mass / (mass * kappa))


def finite_dead(k_fermi):
    gain = quad(lambda k: k * phase_shift(k), 0, k_fermi)[0]
    return dead_layer(k_fermi) - gain / (np.pi**2 * bulk_density(k_fermi))


step, length, outside = 0.1, 200.0, 10.0
n_out, n_in = round(outside / step), round(length / step)
node = np.arange(-n_out + 1, n_in)
link_mass = np.where(np.arange(-n_out, n_in) < 0, barrier_mass, mass)
hop = hbar2_me / (2 * link_mass * step**2)
potential = np.where(node < 0, barrier, np.where(node == 0, barrier / 2, 0.0))
levels = eigh_tridiagonal(hop[:-1] + hop[1:] + potential, -hop[1:-1],
                          eigvals_only=True, select='v',
                          select_range=(0.0, 1.5 * EF))
k_levels = 2 / step * np.arcsin(np.sqrt(levels * step**2 / (2 * hbar2_m)))
diag_dead, formula_dead = [], []
for offset in (np.arange(32) + 0.5) / 32:
    kf = kF + offset * np.pi / length
    filled = k_levels[k_levels < kf]
    electrons = np.sum(kf**2 - filled**2) / (2 * np.pi)
    diag_dead.append(length - electrons / bulk_density(kf) - dead_layer(kf))
    formula_dead.append(finite_dead(kf))
assert abs(np.mean(diag_dead) - np.mean(formula_dead)) < 0.03
d_finite = finite_dead(kF)

# ---- Charge, field and sizes of other neglected effects ----
sheet = const.e * n0 * d * 1e20
field = e_over_eps * n0 * d * 10
bending = 3 * e_over_eps * n0 / (4 * kF**2)
screening = np.sqrt(2 * EF / (3 * n0 * e_over_eps))
unbalanced = e_over_eps * n0 * d * screening
exchange = e_over_eps * kF / (4 * np.pi**2)
EF_nonpar = (np.sqrt(1 + 4 * nonparabolicity * EF) - 1) / (2 * nonparabolicity)
free_path = const.hbar * kF * 1e9 * mobility * 1e-4 / const.e * 1e9
kappa_gamma = np.sqrt(2 * barrier_mass * (barrier - EF) / hbar2_me)
kappa_x = np.sqrt(2 * x_mass * (x_barrier - EF) / hbar2_me)

print(f"test: largest profile error, n/n0 = {profile_error:.1e}")
print(f"test: kF*d from slab count = {slab_dead:.5f} (dimensionless)")
print(f"test: kF*d from formula = {dead_layer(1):.5f} (dimensionless)")
print(f"first density maximum at 2 kF z = {x_peak:.4f} (dimensionless)")
print(f"input (rough): electron density = {density_cm3:.1e} cm^-3")
print(f"input (rough): GaAs mass = {mass:.3f} electron masses")
print(f"input (rough): relative permittivity = {permittivity:.1f}")
print(f"input (rough): AlAs Gamma barrier = {barrier:.2f} eV")
print(f"input (rough): AlAs Gamma mass = {barrier_mass:.2f} electron masses")
print(f"input (rough): AlAs X barrier = {x_barrier:.2f} eV")
print(f"input (rough): AlAs X tunnelling mass = {x_mass:.2f} electron masses")
print(f"input: barrier width = {barrier_width:.1f} nm")
print(f"input (rough): mobility = {mobility:.0f} cm2/Vs")
print(f"input (rough): nonparabolicity = {nonparabolicity:.2f} 1/eV")
print(f"input (rough): breakdown field = {breakdown:.2f} MV/cm")
print(f"input: temperature of use = {temp_use:.1f} K")
print(f"Fermi wavenumber = {kF:.4f} 1/nm")
print(f"Fermi energy = {EF:.4f} eV")
print(f"hard-wall dead layer = {d:.3f} nm = {10 * d:.2f} angstrom")
print(f"oscillation period pi/kF = {np.pi / kF:.2f} nm")
print(f"first maximum at z = {z_peak:.2f} nm")
print(f"density ratio at first maximum = {profile(x_peak):.4f}")
for z in (1.0, 2.0, d, 5.0, 15.0):
    print(f"density ratio at z = {z:.3f} nm: {profile(2 * kF * z):.4f}")
print(f"missing sheet charge = {sheet:.4f} uC/cm2")
print(f"GaAs field at wall = {field:.4f} MV/cm")
print(f"field / breakdown field = {field / breakdown:.3f}")
print(f"first-order potential step = {bending:.4f} V")
print(f"potential step energy / Fermi energy = {bending / EF:.3f}")
print(f"Thomas-Fermi screening length = {screening:.2f} nm")
print(f"bending scale without outside charge = {unbalanced:.4f} V")
print(f"finite-barrier dead layer = {d_finite:.3f} nm")
print(f"finite-barrier reduction = {100 * (1 - d_finite / d):.1f} percent")
print(f"test: mean finite-barrier d, diagonalized = {np.mean(diag_dead):.3f} nm")
print(f"test: mean finite-barrier d, formula = {np.mean(formula_dead):.3f} nm")
print(f"thermal energy at {temp_use:.1f} K = {1000 * kB * temp_use:.3f} meV")
print(f"dead layer at {temp_use:.1f} K = {d_use:.3f} nm")
print(f"thermal damping length at {temp_use:.1f} K = {damping_use:.1f} nm")
print(f"dead layer at {temp_room:.0f} K = {d_room:.3f} nm")
print(f"exchange energy size at kF = {exchange:.4f} eV")
print(f"nonparabolic Fermi energy = {EF_nonpar:.4f} eV")
print(f"mean free path from mobility = {free_path:.1f} nm")
print(f"mean donor spacing = {n0**(-1 / 3):.1f} nm")
print(f"Gamma tunnelling factor = {np.exp(-2 * kappa_gamma * barrier_width):.1e}")
print(f"X tunnelling factor = {np.exp(-2 * kappa_x * barrier_width):.1e}")
print("done: every assertion held")
```

Printed output:

```
test: largest profile error, n/n0 = 9.2e-08
test: kF*d from slab count = 1.17810 (dimensionless)
test: kF*d from formula = 1.17810 (dimensionless)
first density maximum at 2 kF z = 5.7635 (dimensionless)
input (rough): electron density = 1.0e+18 cm^-3
input (rough): GaAs mass = 0.067 electron masses
input (rough): relative permittivity = 12.9
input (rough): AlAs Gamma barrier = 1.00 eV
input (rough): AlAs Gamma mass = 0.15 electron masses
input (rough): AlAs X barrier = 0.20 eV
input (rough): AlAs X tunnelling mass = 0.20 electron masses
input: barrier width = 10.0 nm
input (rough): mobility = 3000 cm2/Vs
input (rough): nonparabolicity = 0.60 1/eV
input (rough): breakdown field = 0.50 MV/cm
input: temperature of use = 4.2 K
Fermi wavenumber = 0.3094 1/nm
Fermi energy = 0.0544 eV
hard-wall dead layer = 3.808 nm = 38.08 angstrom
oscillation period pi/kF = 10.15 nm
first maximum at z = 9.31 nm
density ratio at first maximum = 1.0862
density ratio at z = 1.000 nm: 0.0378
density ratio at z = 2.000 nm: 0.1450
density ratio at z = 3.808 nm: 0.4557
density ratio at z = 5.000 nm: 0.6821
density ratio at z = 15.000 nm: 0.9650
missing sheet charge = 0.0610 uC/cm2
GaAs field at wall = 0.0534 MV/cm
field / breakdown field = 0.107
first-order potential step = 0.0110 V
potential step energy / Fermi energy = 0.202
Thomas-Fermi screening length = 5.09 nm
bending scale without outside charge = 0.0272 V
finite-barrier dead layer = 2.688 nm
finite-barrier reduction = 29.4 percent
test: mean finite-barrier d, diagonalized = 2.602 nm
test: mean finite-barrier d, formula = 2.595 nm
thermal energy at 4.2 K = 0.362 meV
dead layer at 4.2 K = 3.808 nm
thermal damping length at 4.2 K = 154.7 nm
dead layer at 300 K = 3.257 nm
exchange energy size at kF = 0.0110 eV
nonparabolic Fermi energy = 0.0528 eV
mean free path from mobility = 61.1 nm
mean donor spacing = 10.0 nm
Gamma tunnelling factor = 1.7e-17
X tunnelling factor = 2.6e-08
done: every assertion held
```
